QUESTION

How does the second-bit effect in an NROM cell respond when I change the read conditions or the charge pocket?

I am modelling a 90 nm MirrorBit-type cell: an n-channel transistor with a nitride trapping layer and one bit stored above each junction. The left bit is erased. The right bit is programmed, so electrons sit in a pocket of length Lq that starts at the right junction and raises the local flat-band voltage by ΔV. To read the left bit I ground the left junction and put the read voltage on the right one.

My parameters are all assumed: Lq = 30 nm, ΔV = 2 V, read voltage 1.6 V, lateral decay length λ = 25 nm, channel length L = 200 nm, junction built-in potential Vbi = 1.0 V, and surface potential far from junctions and pockets ψ0 = 0.7 V.

Does the programmed right bit disturb the reading of the left one? And what happens if I
(1) exchange the roles of the junctions,
(2) change the read voltage to 1.0 V or 2.0 V,
(3) lengthen the pocket to 35 nm,
(4) raise ΔV to 2.5 V,
(5) shorten λ to 20 nm?

ANSWER

With your starting values the right bit is hidden while you read the left one. Changes 3, 4 and 5 each uncover it, and so does the lower read voltage. The higher read voltage leaves it hidden. Exchanging the junctions exposes it, which is how the right bit itself is read.

The model

Potentials are measured from the grounded neutral body. Let y be the distance from the right junction into the channel, and V the voltage on that junction. Take a depletion layer of fixed depth X, with a lateral field uniform over that depth, no vertical field at its bottom, and no mobile charge. Gauss's law for a thin slice then gives

εs X ψ″ + Cox (VG − VFB(y) − ψ) = q NA X.

Here εs is the permittivity of the semiconductor, NA its acceptor density, and Cox the gate capacitance per area. With λ² = εs X/Cox this becomes

λ² ψ″ = ψ − ψ0 + ΔV   for y < Lq,
λ² ψ″ = ψ − ψ0        for y > Lq.

Write a = Lq/λ and U = Vbi + V − ψ0, with U > 0. Setting ψ(0) = Vbi + V, letting ψ tend to ψ0 deep in the channel, and matching ψ and ψ′ at Lq gives

y < Lq:  ψ = ψ0 + U exp(−y/λ) − ΔV [1 − exp(−y/λ) − exp(−a) sinh(y/λ)]
y > Lq:  ψ = ψ0 + [U − ΔV (cosh a − 1)] exp(−y/λ).

The finite channel adds a term proportional to sinh(y/λ)/sinh(L/λ), which restores the correct potential at the left junction. For your cell with the right junction grounded and the left one at the read voltage, this term is at most 1.92 mV inside the pocket. I drop it below.

When is the bit hidden?

Electrons must pass the lowest ψ between the junctions. The second line above shows what decides the matter. If its bracket is negative, ψ dips below ψ0. If it is zero or positive, ψ falls steadily towards ψ0 and the pocket creates no extra barrier. The changeover is at

V* = ΔV (cosh a − 1) − (Vbi − ψ0).

For V < V* the minimum lies inside the pocket. Put s = exp(−a)/2, P = U + ΔV(1 − s) and Q = sΔV. The inner solution is then ψ0 − ΔV + P exp(−y/λ) + Q exp(y/λ), so the minimum is at ym = (λ/2) ln(P/Q), and its depth below ψ0 is

D = ΔV − 2√(PQ).

For V ≥ V*, D = 0. The erased left end has no dip of its own, so D is the whole extra barrier. Where D > 0, raising ψ0 with the gate raises the minimum at the rate 1 − exp(−ym/λ) > 0. A gate voltage above the original one is therefore needed to bring the minimum back up, and that is the second-bit effect.

Your starting cell has V* = 1.32 V. The read voltage of 1.6 V exceeds it, so D = 0.

Change 1: exchange the junctions

Reasoning: the right junction is now grounded, so it props up the surface beneath the pocket less. Since V = 0 is below V* = 1.32 V, a barrier appears.

Calculation: with V = 0, D = 0.448 V. This is the reverse read of the right bit, with the read voltage on the opposite junction. Your original bias was a forward read of that same bit, and it hid the charge.

Change 2: another read voltage

Reasoning: below V*, the minimum rises with V at the rate exp(−ym/λ). Since ym grows with V, each further volt lifts it less. At V* the minimum has reached the pocket's inner edge and the rate is exp(−a). Going down from V* to V must therefore open a barrier of at least (V* − V) exp(−a). Going up from a voltage already above V* changes nothing in D.

Calculation: at 1.0 V the lower bound is 0.0968 V and the full formula gives D = 0.0992 V. At 2.0 V, D remains 0.

Change 3: a longer pocket

Reasoning: the junction's influence decays over λ, so a pocket reaching farther inwards is harder to screen. In the formula, s falls as a grows, and PQ falls with it, because its derivative with respect to s is ΔV[U + ΔV(1 − 2s)] > 0. Hence D rises wherever there is a barrier.

Calculation: for Lq = 35 nm, V* rises to 2.00 V. At the original read voltage D goes from 0 to 0.102 V.

Change 4: more stored charge

Reasoning: V* rises linearly with ΔV, with slope cosh a − 1. The charge is stronger but reaches no farther.

Calculation: for ΔV = 2.5 V, V* = 1.73 V and D = 0.0384 V. The read voltage now falls just 0.127 V short of hiding the bit.

Change 5: a shorter decay length

Reasoning: a larger Cox shortens λ. Suppose that the gate voltage is adjusted to keep ψ0, and the stored charge to keep ΔV. Pocket length and λ enter D and V* only through a = Lq/λ, so this change acts like a longer pocket. Tighter gate control improves the gate's grip on the channel, yet it makes the second bit harder to hide, because the junction loses reach.

Calculation: λ = 20 nm is equivalent to a pocket of 37.5 nm at the old λ. It gives V* = 2.40 V and D = 0.188 V.

The trade-off

Changes 3, 4 and 5 expose the unwanted bit and also strengthen it when you want to read it. The values below compare the unwanted barrier, with 1.6 V on the right junction, and the wanted barrier, with that junction grounded:

Starting cell: unwanted 0 V, wanted 0.448 V
Longer pocket: unwanted 0.102 V, wanted 0.577 V
Larger ΔV: unwanted 0.0384 V, wanted 0.590 V
Shorter λ: unwanted 0.188 V, wanted 0.639 V

To keep the stronger signal and still hide the other bit, raise the read voltage to at least the new V*. In this model that removes the unwanted barrier, while the wanted one, at the grounded junction, stays as listed apart from the small finite-channel term.